# Electron transfer into a thin channel at a modulation-doped oxide heterojunction

## 1. Definitions and conventions

The interface is at $z=0$. The channel occupies $0<z<t$, an undoped spacer $-s<z<0$, and the doped barrier $z<-s$. Behind the channel, $z>t$, lies an undoped, field-free insulator.

| Symbol | Meaning |
|---|---|
| $\Delta$ | conduction-band offset, barrier above channel |
| $N,\ E_d$ | donor density; donor depth below the barrier band edge |
| $m$ | electron mass, taken as isotropic |
| $\varepsilon_b,\ \varepsilon_c$ | absolute permittivities of barrier and channel |
| $n,\ w$ | transferred electrons per area; depletion width |
| $E_0$ | ground energy of the empty channel, $\pi^2\hbar^2/(2mt^2)$ |
| $D$ | two-dimensional density of states |

All energies are electron energies and $e>0$. With spin, a circle of radius $k$ holds $2\pi k^2/(2\pi)^2=k^2/(2\pi)$ states per area. Since $k^2=2mE/\hbar^2$, filling to energy $E$ gives $n=mE/(\pi\hbar^2)$, so $D=m/(\pi\hbar^2)$.

The model has $T=0$, one occupied subband, hard channel walls and Hartree electrostatics. It has no polarization charge or interface charge, and no gate or surface field reaches the junction. The doped layer is thicker than $w$. To first order in the channel field, the result is

$$
n=N\left[-S+\sqrt{S^2+\frac{2\varepsilon_bA}{e^2N}}\right],\qquad A=\Delta-E_d-E_0, \tag{1}
$$

$$
S=s+\kappa t\,\frac{\varepsilon_b}{\varepsilon_c}+\frac{\varepsilon_b}{e^2D},\qquad
\kappa=\frac13+\frac{5}{8\pi^2}, \tag{2}
$$

for $A>0$; otherwise $n=0$ in this model.

## 2. Barrier electrostatics

Let $U(z)$ be the electrostatic energy of an electron. For charge density $\rho$, Poisson's equation reads $U''=e\rho/\varepsilon$. Neutrality requires $Nw=n$. In the depleted layer $\rho=eN$, and $U'=0$ at its far edge $z=-s-w$, hence

$$
U'(z)=\frac{e^2N}{\varepsilon_b}(z+s+w),\qquad -s-w<z<-s.
$$

Integration across this layer gives a rise toward the channel of

$$
\frac{e^2Nw^2}{2\varepsilon_b}=\frac{e^2n^2}{2\varepsilon_bN}.
$$

In the spacer the slope is constant, $e^2Nw/\varepsilon_b=e^2n/\varepsilon_b$, which adds $e^2ns/\varepsilon_b$. Both terms oppose transfer: each electron moved to the channel leaves positive charge behind.

### Fermi level at the depletion edge

Let $\eta$ be the barrier band edge minus the Fermi level. The density of ionized donors, with spin degeneracy two for the occupied donor, is

$$
N^+(\eta)=\frac{N}{1+2e^{(E_d-\eta)/k_BT}}.
$$

Let $n_3(\eta)$ be the free-electron density in the barrier. Because $d\eta=dU$, multiplying Poisson's equation by $U'$ and integrating from the neutral bulk to $z=-s$ gives

$$
\frac{(U')^2}{2}=\frac{e^2}{\varepsilon_b}\int_{\eta_{\rm bulk}}^{\eta_s}(N^+-n_3)\,d\eta .
$$

Inserting $U'=e^2n/\varepsilon_b$ turns this into

$$
\frac{e^2n^2}{2\varepsilon_b}=\int_{\eta_{\rm bulk}}^{\eta_s}(N^+-n_3)\,d\eta. \tag{3}
$$

Without compensation, low-temperature neutrality is $N_ce^{-\eta/k_BT}=(N/2)e^{(\eta-E_d)/k_BT}$, where $N_c$ is the effective density of band states. Its solution tends to $\eta_{\rm bulk}=E_d/2$, not $E_d$. Between $E_d/2$ and $E_d$, however, both $N^+$ and $n_3$ vanish as $T\to0$, so this range adds nothing to (3). Above $E_d$ the integrand is $N$. Therefore

$$
\eta_s=E_d+\frac{e^2n^2}{2\varepsilon_bN}.
$$

The energy to use at the depletion edge is thus the full donor depth $E_d$.

## 3. Equality of the Fermi levels

Measure energy from the channel band edge at $z=0^+$. The barrier edge at the interface is at $\Delta$. Subtracting the spacer drop and $\eta_s$ gives the Fermi level on the barrier side. On the channel side it is the subband energy $E_1(n)$ plus the filling energy $n/D$. In equilibrium,

$$
\Delta-E_d-\frac{e^2ns}{\varepsilon_b}-\frac{e^2n^2}{2\varepsilon_bN}=E_1(n)+\frac nD. \tag{4}
$$

## 4. The channel energy and its derivative

Let $\psi$ be the normalized subband function and $P(z)=\int_0^z|\psi|^2dz'$. Displacement is continuous at the interface, and the channel electrons end the field, so the electrostatic energy $V$ obeys

$$
V'(z)=F[1-P(z)],\qquad F=\frac{e^2n}{\varepsilon_c},\qquad V(0)=0.
$$

Here $F$ is an energy per length. The electric field is $F(1-P)/e$, and its energy per area is $(\varepsilon_c/2)\int(F/e)^2(1-P)^2dz$. With the kinetic energy $\langle T\rangle$ per electron, the confinement part of the channel energy is

$$
\mathcal E(n)=\min_\psi\left[n\langle T\rangle+\frac{e^2n^2}{2\varepsilon_c}\int_0^t(1-P)^2dz\right]. \tag{5}
$$

Now change the probability density by $\delta p$, with $\int\delta p\,dz=0$. The field energy changes by

$$
-nF\int_0^t(1-P)\,\delta P\,dz
=-n\int_0^t\delta p(z')\left[F\int_{z'}^t(1-P)\,dz\right]dz'.
$$

The bracket is $V(t)-V(z')$. The constant $V(t)$ drops out because $\int\delta p\,dz=0$, leaving $n\int V\delta p\,dz$. Minimization with fixed norm therefore yields the Hartree equation

$$
-\frac{\hbar^2}{2m}\psi''+V\psi=E_1\psi .
$$

Integration by parts, with $1-P(t)=0$ and $V(0)=0$, gives

$$
\langle V\rangle=\int_0^t P'V\,dz=\int_0^t(1-P)V'\,dz=F\int_0^t(1-P)^2dz .
$$

At the minimum, the change of $\psi$ with $n$ does not contribute to the first derivative of (5). Only the explicit $n$ remains:

$$
\frac{d\mathcal E}{dn}=\langle T\rangle+F\int_0^t(1-P)^2dz=\langle T\rangle+\langle V\rangle=E_1. \tag{6}
$$

The factor $1/2$ in the field energy prevents double counting of the repulsion, while the eigenvalue contains the full potential felt by an added electron.

Equation (4) is also the condition of minimum total energy. The subband filling energy is $n^2/(2D)$, and the spacer field energy is $e^2n^2s/(2\varepsilon_b)$. The depletion field energy is

$$
\frac{\varepsilon_b}{2}\int_0^w\left(\frac{eNx}{\varepsilon_b}\right)^2dx=\frac{e^2N^2w^3}{6\varepsilon_b}=\frac{e^2n^3}{6\varepsilon_bN}.
$$

Adding $\mathcal E(n)$ and the transfer gain $-n(\Delta-E_d)$, then differentiating, reproduces (4).

## 5. Confinement to first order and the density

For a weak field, use the empty-well state $\psi=\sqrt{2/t}\,\sin(\pi u)$ with $u=z/t$. Then

$$
1-P=1-u+\frac{\sin2\pi u}{2\pi}.
$$

The three parts of $\int_0^1(1-P)^2du$ are

$$
\int_0^1(1-u)^2du=\frac13,\qquad
\frac1\pi\int_0^1(1-u)\sin2\pi u\,du=\frac1{2\pi^2},\qquad
\frac1{4\pi^2}\int_0^1\sin^22\pi u\,du=\frac1{8\pi^2}.
$$

Their sum is $\kappa$, so

$$
E_1=E_0+\kappa Ft. \tag{7}
$$

The total potential rise across the channel is $F\int(1-P)dz=F\langle z\rangle=Ft/2$. The smaller coefficient $\kappa$ averages the potential over the electrons, many of which lie before the full rise has accumulated. Replacing $\kappa t$ by the centroid $t/2$ would confuse these two quantities.

Substitution of (7) into (4) gives

$$
\frac{e^2n^2}{2\varepsilon_bN}+n\left[\frac{e^2s}{\varepsilon_b}+\frac{\kappa e^2t}{\varepsilon_c}+\frac1D\right]=A.
$$

The bracket equals $e^2S/\varepsilon_b$. Multiplication by $2\varepsilon_bN/e^2$ gives

$$
n^2+2NSn-\frac{2\varepsilon_bNA}{e^2}=0.
$$

For $A>0$ the product of the roots is negative, so one root is positive: equation (1). To avoid subtracting nearly equal numbers at small $A$, an implementation can use the equivalent form

$$
n=\frac{2\varepsilon_bA/e^2}{S+\sqrt{S^2+2\varepsilon_bA/(e^2N)}} .
$$

Two limits show what controls the transfer. If $2\varepsilon_bA/(e^2N)\ll S^2$, as for heavy doping, then $n\simeq\varepsilon_bA/(e^2S)$: the junction behaves as a capacitor of thickness $S$. In the opposite limit, $n\simeq\sqrt{2\varepsilon_bNA}/e$, and depletion dominates. The second limit still requires the channel field to be weak enough for (7).

Transfer begins at $A=0$, or $t=\pi\hbar/\sqrt{2m(\Delta-E_d)}$. With finite walls the threshold is not at a larger thickness: the hard-wall state, extended by zero, is a trial state of the finite well with energy $E_0$, so the finite-well ground energy cannot be higher.

## 6. Response to a change of offset

At fixed $E_d$, $N$ and geometry, differentiating $\Delta=E_d+E_0+e^2nS/\varepsilon_b+e^2n^2/(2\varepsilon_bN)$ gives

$$
\frac{dn}{d\Delta}=\frac{\varepsilon_b}{e^2(S+w)}. \tag{8}
$$

Equivalently,

$$
\left(e^2\frac{dn}{d\Delta}\right)^{-1}
=\frac{s}{\varepsilon_b}+\frac{w}{\varepsilon_b}+\frac{\kappa t}{\varepsilon_c}+\frac1{e^2D}.
$$

These are the inverse capacitances per area of spacer, depletion layer, confinement and density of states, in series. Equation (8) also converts a small energy correction into a density correction: lowering the channel level by $\delta E$ raises $n$ by $\delta E\,dn/d\Delta$.

## 7. The next order

Let $\varphi_j$ be the empty-well states, with energies $j^2E_0$, and admix them with amplitudes $a_j$. To second order in $F$, the energy per electron changes by

$$
\sum_{j>1}\left[(j^2-1)E_0a_j^2+2a_jV_{1j}\right],
$$

where $V$ is computed from the undisturbed density. Terms of type $Fa_j^2$ are third order, because $a_j\propto F$. Minimization gives $a_j=-V_{1j}/[(j^2-1)E_0]$ and a gain

$$
-\sum_{j>1}\frac{V_{1j}^2}{(j^2-1)E_0}\equiv-C\frac{(Ft)^2}{E_0}.
$$

Integrating $V'$ and setting $x=u-1/2$,

$$
\frac{V}{Ft}=\frac38+\frac x2-\frac{x^2}{2}+\frac{1-\cos2\pi u}{4\pi^2}.
$$

For $j=2$, parity leaves the term $x/2$. The product of sines gives

$$
\langle1|x|2\rangle=\int_0^1u(\cos\pi u-\cos3\pi u)\,du=-\frac2{\pi^2}\left(1-\frac19\right)=-\frac{16}{9\pi^2},
$$

so $V_{12}=-8Ft/(9\pi^2)$. For $j=3$, the even terms contribute through

$$
\langle1|x^2|3\rangle=\frac1{2\pi^2}\left(1-\frac14\right)=\frac3{8\pi^2},\qquad
\langle1|\cos2\pi u|3\rangle=\frac12,
$$

so $V_{13}=-5Ft/(16\pi^2)$. Keeping these two states,

$$
C\simeq\frac13\left(\frac8{9\pi^2}\right)^2+\frac18\left(\frac5{16\pi^2}\right)^2=0.00283.
$$

The energy gain per area is $n$ times the gain per electron and varies as $n^3$. By (6), the eigenvalue shift is its derivative:

$$
\delta E_1=-3C\frac{(Ft)^2}{E_0}. \tag{9}
$$

A self-consistent solution at $Ft/E_0=0.05$ tested this term; the numerical shift beyond (7), divided by (9), was 1.0005.

## 8. Worked example

The inputs are rough values in the regime of modulation-doped $\beta$-(AlGa)$_2$O$_3$/Ga$_2$O$_3$ with a thin channel: $\Delta=0.40$ eV, $E_d=0.10$ eV, $N=2.0\times10^{18}$ cm$^{-3}$, $s=3.0$ nm, $t=5.0$ nm, $m=0.28$ free-electron masses and relative permittivity 10 on both sides.

The empty-well energy is $E_0=53.7$ meV, so

$$
A=0.400-0.100-0.0537=0.2463\ \text{eV}.
$$

The effective spacer is

$$
S=3.0+1.983+0.472\simeq5.456\ \text{nm},
$$

where the small difference in the last digit is rounding. The density of states is 1.170 nm$^{-2}$ eV$^{-1}$, so the last length in $S$ gives $e^2/\varepsilon_b=1/(0.472\times1.170)\simeq1.81$ eV nm. With $N=0.0020$ nm$^{-3}$,

$$
w=-5.456+\sqrt{5.456^2+\frac{2(0.2463)}{1.81(0.0020)}}\simeq7.42\ \text{nm}.
$$

Hence $n=Nw=1.485\times10^{12}$ cm$^{-2}$, or 0.238 uC/cm2.

The 400 meV offset is spent as follows: donor depth 100.0 meV, empty-well energy 53.7, spacer 80.6, depletion 99.7, Hartree confinement 53.3, and subband filling 12.7. Dropping $E_0$ and the last two terms of $S$ would give $w=-3+\sqrt{9+0.600/(1.81\times0.0020)}\simeq10.2$ nm and $n\simeq2.0\times10^{12}$ cm$^{-2}$. Confinement and quantum capacitance together therefore matter here, although filling alone is small.

The ratio $Ft/E_0=2.50$ is not small, yet (9) gives a shift of just $-2.85$ meV because $C$ is small. With the response $4.29\times10^{12}$ cm$^{-2}$ eV$^{-1}$ from (8), it raises the density to $1.497\times10^{12}$ cm$^{-2}$. Two self-consistent hard-wall solutions, one in a sine basis and one on a grid through the whole junction, both give $1.496\times10^{12}$ cm$^{-2}$. The closed form is thus about 0.8% low relative to the Hartree result. The numerical response is $4.34\times10^{12}$ cm$^{-2}$ eV$^{-1}$.

A second case tests unequal permittivities: $\Delta=0.60$ eV, $E_d=0.05$ eV, $N=5.0\times10^{18}$ cm$^{-3}$, $s=1.0$ nm, $t=3.0$ nm, $m=0.20$ free-electron masses, and relative permittivities 12 in the barrier and 9 in the channel. Equation (1) gives $3.357\times10^{12}$ cm$^{-2}$; the grid solution gives $3.368\times10^{12}$ cm$^{-2}$.

## 9. Effects outside the closed form

**Finite walls.** With walls of height $\Delta$ and the same mass throughout, the density becomes $1.611\times10^{12}$ cm$^{-2}$, 7.6% above the hard-wall Hartree value. The probability outside the channel is 2.3%, but in the doped region it is just $5\times10^{-6}$.

**Temperature.** At 300 K, with hard walls, the density is unchanged to the printed precision. This is a cancellation. Neglecting upper subbands, whose share is 0.29%, the channel Fermi level relative to $E_1$ is $k_BT\ln(e^{n/(Dk_BT)}-1)\simeq-12$ meV, instead of $+12.7$ meV at $T=0$. This favours transfer by about 25 meV. On the barrier side, let $\nu=n_3/N=0.130$ in the neutral bulk. Evaluating (3) with nondegenerate free electrons and a strongly depleted spacer edge raises $\eta_s$ by

$$
k_BT[\ln2-\ln(1-\nu)+\nu]\simeq25\ \text{meV},
$$

which opposes transfer by nearly the same amount. Other parameters need not cancel. The neutral barrier also holds $0.26\times10^{18}$ free electrons per cm$^3$, a possible parallel conduction path. Making the doped layer thinner than $w$ removes the neutral region, but then (1) fails, because the donor level no longer fixes the Fermi level.

**Exchange.** At the Fermi circle, exchange lowers the level by

$$
\frac{e^2}{8\pi^2\varepsilon_c}\int_0^{2k_F}2\arccos\!\left(\frac q{2k_F}\right)f(q)\,dq,\qquad k_F=\sqrt{2\pi n}.
$$

The arccosine factor is the range of angles for which a momentum transfer $q$ from the Fermi circle reaches an occupied state. The factor $f(q)$ averages $e^{-q|z-z'|}$ over the two electron densities. At $T=0$ and fixed wave function the shift is 22.5 meV, which raises $n$ by about 6.5% in linear response. Correlation is not included.

**Donors.** With a hydrogenic radius $a_B$ for the same mass and permittivity, $N^{1/3}a_B=0.238$, close to the rough metallic threshold of one quarter. For such donors an isolated level is a marginal assumption. Their depth, however, would be $\hbar^2/(2ma_B^2)\simeq38$ meV; the assumed depth of 100 meV implies a more compact donor state, with less overlap than this estimate gives. The silicon donors normally used in these oxides are shallow, a few tens of meV, so 100 meV is deeper than typical. With $E_d=38$ meV, (1) gives $1.74\times10^{12}$ cm$^{-2}$, 17% above the example, and the 300 K cancellation found above for $E_d=100$ meV should not be assumed. Setting $E_d=0$ in (1) gives $1.883\times10^{12}$ cm$^{-2}$, 27% above the closed-form result. For randomly placed donors, replace the channel electrons by a thin, linearly screening sheet at mid-channel. The potential in that sheet then fluctuates by about 2.2 meV rms, below the filling energy of 12.7 meV. The finite thickness of the real electron layer changes this estimate. The mean donor spacing, $N^{-1/3}\simeq7.9$ nm, is also larger than $w\simeq7.4$ nm, and neighbouring ionized donors interact by about $e^2N^{1/3}/(4\pi\varepsilon_b)\simeq18$ meV. The uniform charge and sharp depletion edge of section 2 are therefore averages over a layer about one donor thick; which donors ionize depends on their positions, and (1) does not include this.

**Other limits.** The second subband is 158 meV above the first, so single-subband filling is consistent at $T=0$. A mass 10% larger raises $n$ by 1.7%. The largest barrier field is 0.27 MV/cm, about 3% of a rough breakdown field of 8 MV/cm.

### Comparison with real structures

Sheet densities of order $10^{12}$ cm$^{-2}$ are typical of this material system, and the crystal's inversion symmetry supports the omission of bulk polarization charge. The example has a second barrier behind its 5 nm channel; in a structure with a single interface there is no such back wall, and (7) does not apply. Devices are commonly delta-doped, with a doped layer thinner than $w$, where (1) does not apply, and a compensated semi-insulating substrate can impose a field from behind the channel. Real walls are finite, which moves the example by 7.6%; setting the donor depth to zero moves it by about 27%. If the donor level merges with the band, the zero-depth value is only a rough guide: the kinetic energy of the electrons in the neutral barrier favours transfer, while their exchange and correlation oppose it. A nearby gate or surface also breaks the zero-field condition, and its effect must be calculated for the actual layer stack. The separate corrections above should not be added as though they formed a complete prediction: image charges, interface roughness and traps are also absent. The numerical output below lists the values used here.

## Computed results

```
Band offset (rough input): 0.400 eV
Donor depth (rough input): 0.100 eV
Donor density (rough input): 2.000 1e18 cm^-3
Spacer thickness: 3.0 nm
Channel thickness: 5.0 nm
Electron mass (rough input): 0.28 m_e
Relative permittivity, both layers (rough): 10.0
Confinement coefficient kappa: 0.3967
Second-order coefficient C: 0.00283
Density of states: 117.0 1e12 cm^-2 eV^-1
Empty-well energy E0: 53.7 meV
Quantum-capacitance length: 0.472 nm
Confinement length kappa*t: 1.983 nm
Effective spacer S: 5.456 nm
Depletion width: 7.423 nm
Closed-form density: 1.485 1e12 cm^-2
Closed-form charge: 0.238 uC/cm2
Budget: spacer: 80.6 meV
Budget: depletion: 99.7 meV
Budget: Hartree confinement: 53.3 meV
Budget: subband filling: 12.7 meV
Closed-form dn/d(offset): 4.29 1e12 cm^-2 eV^-1
Numerical dn/d(offset): 4.34 1e12 cm^-2 eV^-1
Weak-field second-order test ratio: 1.0005
Field energy F*t over E0: 2.50
Second-order level shift: -2.85 meV
Density with second-order shift: 1.4969 1e12 cm^-2
Hartree density, sine basis: 1.4963 1e12 cm^-2
Hartree density, real space: 1.4964 1e12 cm^-2
Second case: offset 0.6 eV, donor depth 0.05 eV, donors 5.0e18 cm^-3
Second case: spacer 1.0 nm, channel 3.0 nm, mass 0.2 m_e, eps 12.0 / 9.0
Second case, closed form: 3.357 1e12 cm^-2
Second case, real space: 3.368 1e12 cm^-2
Gap to second subband: 158.0 meV
Finite-wall density: 1.611 1e12 cm^-2
Finite-wall change from hard wall: 7.6 %
Probability outside channel: 2.33 %
Probability in doped region: 5.13e-06
Density at 300 K, hard walls: 1.496 1e12 cm^-2
Change at 300 K from T=0: -0.0 %
Thermal energy at 300 K: 25.9 meV
Upper-subband share at 300 K: 0.29 %
Free electrons in neutral barrier, 300 K: 0.260 1e18 cm^-3
Exchange lowering at Fermi level: 22.5 meV
Density change from exchange, linear estimate: 6.5 %
Density change for 10% heavier mass: 1.7 %
Donor overlap N^(1/3)*a_B: 0.238
Density for zero donor depth: 1.883 1e12 cm^-2
Random-donor potential, rms: 2.22 meV
Largest barrier field: 0.269 MV/cm
Breakdown field (rough input): 8.0 MV/cm
Barrier field over breakdown field: 3.4 %
```
